# Weibull Breakdown Slope and Film Thickness in a Percolation-Cell Model: a program that tests the result

```python
# Weibull slope of dielectric breakdown in the percolation-cell model.
# A film has N columns of n cubic cells (side a).  The mean defect number per
# cell is m = (t/tau)**alpha; a cell is filled with probability p = 1-exp(-m).
# Breakdown: all n cells of any one column are filled.
# Result under test, at failure fraction F = 1-1/e and large N:
#   beta = alpha*n*(1-p)*(-ln(1-p))/p,  p = N**(-1/n),
# hence beta ~ alpha*n*(1-p/2): nearly linear in thickness while p is small.
import itertools
import numpy as np
import sympy as sp
from scipy import constants, integrate, stats
from scipy.optimize import brentq

alpha = 0.35
cell_nm = 1.0
area_um2 = 1000.0
small_area_um2 = 0.01
tau_s = 1.0e7
field = 3.0                 # MV/cm
field_acceleration = 5.0    # decrease of ln(tau) per MV/cm
activation_eV = 1.0
temperature_K = 358.0
thickness_spread = 0.01     # relative, device to device
temperature_spread_K = 1.0
thin_fraction = 0.05        # columns that are one cell shorter
pair_ratio = 0.01           # pair events per bond / single events per cell
N_device = area_um2 * 1e6 / cell_nm**2
N_small = small_area_um2 * 1e6 / cell_nm**2


def hazard(m, n, N):
    """Minus log of the survival probability, from the model definition."""
    return -N * np.log1p(-(-np.expm1(-m))**n)


def slope_numeric(hazard_of_m, target=1.0, m0=0.0, bounds=(-12.0, 1.0)):
    """Solve hazard = target; return local Weibull slope and m there."""
    def log_hazard(x):
        return np.log(hazard_of_m(np.exp(x)))
    x = brentq(lambda y: log_hazard(y) - np.log(target), *bounds)
    step = 1e-4
    derivative = (log_hazard(x + step) - log_hazard(x - step)) / (2 * step)
    m = np.exp(x)
    return alpha * derivative * (m - m0) / m, m


def beta_formula(n, N):
    p = N**(-1.0 / n)
    return alpha * n * (1 - p) * (-np.log1p(-p)) / p


# --- Symbolic expansion of the occupation factor ---
z = sp.symbols('z', positive=True)
expansion = sp.series(-(1 - z) * sp.log(1 - z) / z, z, 0, 3).removeO()
assert sp.simplify(expansion - (1 - z / 2 - z**2 / 6)) == 0

# --- Derived slope against numerical differentiation of the definition ---
cells = np.arange(5, 11)
betas, means = [], []
for n in cells:
    b, m = slope_numeric(lambda x: hazard(x, n, N_device))
    assert abs(b / beta_formula(n, N_device) - 1) < 1e-6
    p = N_device**(-1.0 / n)
    assert abs(b / (alpha * n) - (1 - p / 2)) < p**2 / 4
    betas.append(b)
    means.append(m)
betas, means = np.array(betas), np.array(means)

# General slope formula away from the characteristic time
n_test, N_test, m_test = 4, 50.0, 0.8
q = (1 - np.exp(-m_test))**n_test
general = (alpha * n_test * m_test / np.expm1(m_test)
           * q / ((1 - q) * (-np.log1p(-q))))
t_test = m_test**(1 / alpha)
h = 1e-4
weibits = [np.log(hazard((t_test * np.exp(s))**alpha, n_test, N_test))
           for s in (-h, h)]
assert abs((weibits[1] - weibits[0]) / (2 * h) - general) < 1e-6

# Thick-film limit: logarithmic, not linear
n_thick = 10000
L = np.log(N_device)
thick_exact, _ = slope_numeric(lambda x: hazard(x, n_thick, N_device),
                               bounds=(1.1, 2.5))
thick_limit = alpha * L * np.log(n_thick / L)
assert abs(thick_exact / thick_limit - 1) < 0.01

# Near-linearity over the device thickness range
line = np.polyfit(cells * cell_nm, betas, 1)
residual = np.max(np.abs(np.polyval(line, cells * cell_nm) - betas))
assert residual < 0.05
n_ten_percent = brentq(
    lambda n: beta_formula(n, N_device) / (alpha * n) - 0.9, 3, 40)
rule_ten_percent = L / np.log(5.0)
assert abs(rule_ten_percent / n_ten_percent - 1) < 0.1

# --- Monte Carlo: defect arrivals cell by cell, straight and linked paths ---
rng = np.random.default_rng(12345)
side, trials = 32, 4000
N_mc = side**2


def neighbour_minimum(x):
    for axis in (1, 2):
        x = np.minimum(x, np.minimum(np.roll(x, 1, axis),
                                     np.roll(x, -1, axis)))
    return x


def sampled_slope(times):
    low, high = np.quantile(np.log(times), [0.3, 0.8])
    return (np.log(-np.log(0.2)) - np.log(-np.log(0.7))) / (high - low)


mc_rows = []
for n in range(2, 7):
    straight = rng.exponential(size=(trials, side, side))
    linked = straight.copy()
    for _ in range(n - 1):
        arrival = rng.exponential(size=(trials, side, side))
        straight = np.maximum(straight, arrival)
        linked = np.maximum(neighbour_minimum(linked), arrival)
    t_straight = straight.min(axis=(1, 2))**(1 / alpha)
    t_linked = linked.min(axis=(1, 2))**(1 / alpha)
    distance = stats.kstest(
        t_straight,
        lambda t: -np.expm1(-hazard(t**alpha, n, N_mc))).statistic
    assert distance < 1.95 / np.sqrt(trials)   # 0.1 percent rejection level
    b_straight, b_linked = sampled_slope(t_straight), sampled_slope(t_linked)
    # Sampling error is about 2 to 3 percent for 4000 lifetimes
    assert abs(b_straight / beta_formula(n, N_mc) - 1) < 0.08
    mc_rows.append((n, beta_formula(n, N_mc), b_straight, b_linked))
linked_slopes = np.array([row[3] for row in mc_rows])
assert np.all(np.diff(linked_slopes) > 0)

# --- As-grown defects ---
grown = []
for n in (5, 10):
    for density in (1e18, 1e19):
        m0 = density * (cell_nm * 1e-7)**3
        b, m = slope_numeric(lambda x: hazard(x, n, N_device), m0=m0)
        t = (m - m0)**(1 / alpha)
        w = [np.log(hazard(m0 + (t * np.exp(s))**alpha, n, N_device))
             for s in (-h, h)]
        assert abs((w[1] - w[0]) / (2 * h) - b) < 1e-5
        dead = -np.expm1(-hazard(m0, n, N_device))
        grown.append((n, density, b, dead))

# --- Thin spots, without and with local field enhancement ---
thin = []
for n in (5, 10):
    boost = np.exp(alpha * field_acceleration * field / (n - 1))
    pair = [slope_numeric(
        lambda x: hazard(x, n, (1 - thin_fraction) * N_device)
        + hazard(factor * x, n - 1, thin_fraction * N_device))[0]
        for factor in (1.0, boost)]
    thin.append((n, pair[0], pair[1]))


# --- Correlated generation: some events fill two adjacent cells ---
def column_with_pairs(m, n, ratio):
    p, bond = -np.expm1(-m), -np.expm1(-ratio * m)
    state = np.array([1.0, 0.0])       # absence / presence of bond below
    for _ in range(n - 1):
        state = np.array([(1 - bond) * (p * state[0] + state[1]),
                          bond * (state[0] + state[1])])
    return p * state[0] + state[1]


p4, bond4, enumerated = 1 - np.exp(-0.3), 1 - np.exp(-0.2 * 0.3), 0.0
for bonds in itertools.product((0, 1), repeat=3):
    covered = [bonds[0], bonds[0] or bonds[1], bonds[1] or bonds[2], bonds[2]]
    weight = np.prod([bond4 if b else 1 - bond4 for b in bonds])
    enumerated += weight * p4**covered.count(0)
assert abs(column_with_pairs(0.3, 4, 0.2) - enumerated) < 1e-12
correlated = [(n, slope_numeric(lambda x: -N_device * np.log1p(
    -column_with_pairs(x, n, pair_ratio)))[0]) for n in (5, 10)]

# --- Device-to-device spread of ln(tau) ---
first = integrate.quad(lambda x: x * np.exp(x - np.exp(x)), -40, 5)[0]
second = integrate.quad(lambda x: x**2 * np.exp(x - np.exp(x)), -40, 5)[0]
assert abs(second - first**2 - np.pi**2 / 6) < 1e-7
boltzmann_eV = constants.k / constants.e
spread_field = field_acceleration * field * thickness_spread
spread_temp = (activation_eV * temperature_spread_K
               / (boltzmann_eV * temperature_K**2))
spread = np.hypot(spread_field, spread_temp)
apparent = betas / np.sqrt(1 + 6 * betas**2 * spread**2 / np.pi**2)

beta_ppm, _ = slope_numeric(lambda x: hazard(x, 10, N_device),
                            target=-np.log1p(-1e-6))
beta_small, m_small = slope_numeric(lambda x: hazard(x, 10, N_small))

# --- Numbers for the worked example ---
print(f"cell side {cell_nm:.1f} nm; alpha {alpha:.2f}; tau {tau_s:.1e} s")
print(f"area {area_um2:.0f} um2; columns N {N_device:.2e}; ln N {L:.3f}")
print(f"field {field:.1f} MV/cm; temperature {temperature_K:.0f} K")
print("Capacitor at 63.2 percent failures:")
print("d(nm)  alpha*n  beta    p        defects(cm^-3)  t63(s)")
for n, b, m in zip(cells, betas, means):
    print(f"{n * cell_nm:4.0f}   {alpha * n:.3f}    {b:.4f}  "
          f"{-np.expm1(-m):.5f}  {m / (cell_nm * 1e-7)**3:.3e}"
          f"       {tau_s * m**(1 / alpha):.3e}")
print(f"line fit: slope {line[0]:.4f} per nm; intercept {line[1]:.4f}")
print(f"ideal slope alpha/a {alpha / cell_nm:.4f} per nm")
print(f"largest fit residual in beta {residual:.4f}")
print(f"cell side inferred from fit {alpha / line[0]:.3f} nm")
print(f"10 percent loss at d {n_ten_percent * cell_nm:.2f} nm; "
      f"simple rule {rule_ten_percent * cell_nm:.2f} nm")
print(f"thick test n {n_thick}: beta {thick_exact:.3f}; "
      f"log limit {thick_limit:.3f}; alpha*n {alpha * n_thick:.0f}")
print(f"10 nm, 1 ppm failures: beta {beta_ppm:.4f}")
print(f"10 nm, area {small_area_um2:.2f} um2: beta {beta_small:.4f}; "
      f"p {-np.expm1(-m_small):.4f}")
print(f"Monte Carlo: {N_mc} columns, {trials} samples per thickness")
print("n   beta formula  straight sampled  linked sampled")
for n, b, s, k in mc_rows:
    print(f"{n}   {b:.3f}         {s:.3f}             {k:.3f}")
print("As-grown defects (beta counts devices dead at start as failures):")
for n, density, b, dead in grown:
    print(f"d {n * cell_nm:.0f} nm; {density:.0e} cm^-3: beta {b:.3f}; "
          f"dead at start {100 * dead:.3g} percent")
print(f"Thin spots, {100 * thin_fraction:.0f} percent of columns:")
for n, b_plain, b_boost in thin:
    print(f"d {n * cell_nm:.0f} nm: beta {b_plain:.3f} without, "
          f"{b_boost:.3f} with field enhancement")
print(f"Correlated pairs, ratio {pair_ratio:.2f}:")
for n, b in correlated:
    print(f"d {n * cell_nm:.0f} nm: beta {b:.3f}")
print(f"field acceleration {field_acceleration:.1f} per MV/cm; "
      f"activation {activation_eV:.1f} eV")
print(f"thickness spread {100 * thickness_spread:.0f} percent; "
      f"temperature spread {temperature_spread_K:.0f} K")
print(f"ln(tau) spread: field {spread_field:.3f}, "
      f"temperature {spread_temp:.3f}, total {spread:.3f}")
print(f"apparent beta (from std of ln t, cell number held fixed): 5 nm {apparent[0]:.3f}; 10 nm {apparent[-1]:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
cell side 1.0 nm; alpha 0.35; tau 1.0e+07 s
area 1000 um2; columns N 1.00e+09; ln N 20.723
field 3.0 MV/cm; temperature 358 K
Capacitor at 63.2 percent failures:
d(nm)  alpha*n  beta    p        defects(cm^-3)  t63(s)
   5   1.750    1.7361  0.01585  1.598e+19       7.363e+01
   6   2.100    2.0664  0.03162  3.213e+19       5.422e+02
   7   2.450    2.3854  0.05179  5.318e+19       2.288e+03
   8   2.800    2.6923  0.07499  7.795e+19       6.820e+03
   9   3.150    2.9870  0.10000  1.054e+20       1.613e+04
  10   3.500    3.2698  0.12589  1.346e+20       3.244e+04
line fit: slope 0.3068 per nm; intercept 0.2220
ideal slope alpha/a 0.3500 per nm
largest fit residual in beta 0.0200
cell side inferred from fit 1.141 nm
10 percent loss at d 12.36 nm; simple rule 12.88 nm
thick test n 10000: beta 44.872; log limit 44.818; alpha*n 3500
10 nm, 1 ppm failures: beta 3.4441
10 nm, area 0.01 um2: beta 2.6866; p 0.3981
Monte Carlo: 1024 columns, 4000 samples per thickness
n   beta formula  straight sampled  linked sampled
2   0.689         0.692             0.673
3   0.996         0.999             0.927
4   1.268         1.296             1.253
5   1.510         1.542             1.430
6   1.728         1.816             1.607
As-grown defects (beta counts devices dead at start as failures):
d 5 nm; 1e+18 cm^-3: beta 1.627; dead at start 9.98e-05 percent
d 5 nm; 1e+19 cm^-3: beta 0.649; dead at start 9.29 percent
d 10 nm; 1e+18 cm^-3: beta 3.246; dead at start 9.95e-20 percent
d 10 nm; 1e+19 cm^-3: beta 3.027; dead at start 9.51e-10 percent
Thin spots, 5 percent of columns:
d 5 nm: beta 1.454 without, 1.392 with field enhancement
d 10 nm: beta 3.178 without, 2.924 with field enhancement
Correlated pairs, ratio 0.01:
d 5 nm: beta 1.315
d 10 nm: beta 3.080
field acceleration 5.0 per MV/cm; activation 1.0 eV
thickness spread 1 percent; temperature spread 1 K
ln(tau) spread: field 0.150, temperature 0.091, total 0.175
apparent beta (from std of ln t, cell number held fixed): 5 nm 1.689; 10 nm 2.986
ALL CHECKS PASSED
```
